# Office hours: phonons, the Dirac mass and band inversion

**Student.** I want to know how phonons can swap two band edges. What exactly are we assuming?

**Lecturer.** One isotropic valley with

$$h_{\mathbf k}=\hbar v\,\mathbf k\cdot\boldsymbol\sigma\,\tau_x+M_k\tau_z,\qquad M_k=M+Bk^2,$$

where $\sigma$ acts on spin and $\tau$ on two orbitals of opposite parity. Inversion acts as $\tau_z$ together with $\mathbf k\to-\mathbf k$. Energies are measured from midgap, where the chemical potential also sits. The coupling is linear in the phonon coordinates:

$$H_{ep}=\sum_{\mathbf q}g_q\,V e^{i\mathbf q\cdot\mathbf r}\,(a_{\mathbf q}+a^\dagger_{-\mathbf q}).$$

Here $g_q$ is real and depends on $|\mathbf q|$, and $V$ is a Hermitian product of Pauli matrices, so $V^2=1$. All phonons have energy $\hbar\Omega$ and occupation $n$.

**Student.** No Debye–Waller term?

**Lecturer.** It comes from coupling quadratic in the displacements, which this Hamiltonian does not contain.

## The self-energy at midgap

**Lecturer.** The matrices $\sigma_i\tau_x$ and $\tau_z$ anticommute with one another and square to one. Hence

$$h_{\mathbf q}^2=E_q^2,\qquad E_q=\sqrt{\hbar^2v^2q^2+M_q^2},$$

and the projectors on the two branches are $P_s=\tfrac12(1+s\,h_{\mathbf q}/E_q)$ with $s=\pm1$. To second order in $g_q$, the Fan self-energy at $\mathbf k=0$ is

$$\Sigma(\omega)=\sum_{\mathbf q,s}g_q^2\,VP_sV\left[\frac{n+1-f_s}{\omega-sE_q-\hbar\Omega}+\frac{n+f_s}{\omega-sE_q+\hbar\Omega}\right].$$

**Student.** Why evaluate it at $\omega=0$? The band edges are at $\pm M$.

**Lecturer.** Because we want the point where they meet. By the symmetry of the model about midgap, they meet at $\omega=0$. Write $f=f_+$, so that $f_-=1-f$. At $\omega=0$ the two brackets are $-D_q$ for $s=+1$ and $+D_q$ for $s=-1$, with

$$D_q=\frac{n+1-f}{E_q+\hbar\Omega}+\frac{n+f}{E_q-\hbar\Omega}.$$

Since $P_+-P_-=h_{\mathbf q}/E_q$,

$$\Sigma(0)=-\sum_{\mathbf q}g_q^2\,\frac{D_q}{E_q}\,Vh_{\mathbf q}V.$$

Now take the static limit: drop $\hbar\Omega$ beside $E_q$. The electron occupations cancel and $D_q\to(2n+1)/E_q$.

**Student.** That still contains the velocity term.

**Lecturer.** Conjugation by $V$ multiplies each $\sigma_i\tau_x$ by $\pm1$, so that term stays odd in $\mathbf q$. Since $g_q$ is even, it sums to zero. The mass term obeys $V\tau_zV=\eta\tau_z$, with $\eta=+1$ if $V$ commutes with $\tau_z$ and $\eta=-1$ if it anticommutes. Therefore $\Sigma(0)=\delta M\,\tau_z$ with

$$\boxed{\delta M=-\eta\sum_{\mathbf q}g_q^2\,(2n+1)\,\frac{M_q}{E_q^2}}$$

**Student.** Is $M+\delta M$ then the energy of the band edge?

**Lecturer.** Its sign gives the order of the edges, but its size needs a factor. In the static limit,

$$\Sigma(\omega)=\sum_{\mathbf q}g_q^2(2n+1)\,V\frac{\omega+h_{\mathbf q}}{\omega^2-E_q^2}V .$$

To first order in $\omega$ this is $\delta M\,\tau_z-A\,\omega$, with $A=\sum_{\mathbf q}g_q^2(2n+1)/E_q^2>0$. The edges near midgap are then

$$\omega=\pm\frac{M+\delta M}{1+A}.$$

The denominator is positive, so it cannot move the crossing.

## Which sign, and why $B$ matters

**Student.** How do I choose $\eta$?

**Lecturer.** By parity. If inversion maps each of two sublattices onto itself, a uniform displacement of one against the other is odd under inversion. Its coupling is invariant if $\tau_zV\tau_z=-V$, which gives $\eta=-1$. The matrices $V=\sigma_i\tau_y$ qualify, and they are also even under time reversal. We keep these matrices at finite $q$. An even coordinate needs a $V$ that commutes with $\tau_z$.

**Student.** But for $\eta=-1$ the correction has the sign of the mass. Then it cannot invert the band edges.

**Lecturer.** For $B=0$ you are right: $\delta M=+AM$, and the phonons alone cannot change the sign. With $B>0$ and $M<0$, however, $M_q$ is positive for $q^2>-M/B$. If those wavevectors dominate the sum, $\delta M$ is positive and opposes $M$.

## Thermal expansion

**Lecturer.** The lattice also expands. Let $\theta$ be the relative volume change from the static lattice, $K$ the bulk modulus, $\nu$ the number of modes per volume, and $\Omega(\theta)=\Omega(1-\gamma\theta)$. The free energy per reference volume is

$$F(\theta)=\tfrac12K\theta^2+\nu k_BT\ln\left[2\sinh\frac{\hbar\Omega(\theta)}{2k_BT}\right].$$

Setting $dF/d\theta=0$, with the vibrational derivative taken at $\theta=0$, gives

$$K\theta=\tfrac12\gamma\nu\hbar\Omega\coth\frac{\hbar\Omega}{2k_BT},\qquad \theta=\frac{\gamma\nu\hbar\Omega}{2K}(2n+1),$$

because $2n+1=\coth(\hbar\Omega/2k_BT)$. With $\Lambda=dM/d\theta$, the mass shifts by $\Lambda\theta$.

**Student.** So both corrections carry the same factor $2n+1$?

**Lecturer.** Yes, since we gave all modes one frequency. Adding the two shifts to first order,

$$m(T)=M+(C_F+C_V)(2n+1),$$

$$C_F=-\eta\sum_{\mathbf q}g_q^2\frac{M_q}{E_q^2},\qquad C_V=\frac{\Lambda\gamma\nu\hbar\Omega}{2K}.$$

Inversion occurs at $m(T^*)=0$, that is, $M+\delta M+\Lambda\theta=0$. For $0<-(C_F+C_V)/M<1$ this gives

$$T^*=\frac{\hbar\Omega}{2k_B\,\mathrm{artanh}\left[-(C_F+C_V)/M\right]}.$$

**Student.** I object. At $T^*$ the correction is as large as $M$ itself, yet your propagator still contains the bare $M$.

**Lecturer.** Then feed the corrected mass back. Take a local coupling, for which the sum runs over all intermediate momenta below a cutoff $Q$ with constant weight:

$$\sum_{\mathbf q}g_q^2(\dots)\to G\int_{q<Q}\frac{d^3q}{(2\pi)^3}(\dots).$$

The self-energy is then independent of $\mathbf k$, and at $\omega=0$ the self-consistent Born equation is solved by replacing $M$ with $m$ inside the sum. At the crossing $m=0$, so $M_q=Bq^2$ and

$$C_F^{\,sc}=-\frac{\eta G}{2\pi^2}\int_0^Q\frac{Bq^2\,dq}{\hbar^2v^2+B^2q^2}=-\frac{\eta G}{2\pi^2B}\left[Q-\frac{\hbar v}{B}\arctan\frac{BQ}{\hbar v}\right].$$

Putting $C_F^{\,sc}$ in place of $C_F$ gives the self-consistent $T^*$.

## Numbers for a Pb$_{1-x}$Sn$_x$Se model

**Student.** Can we try Pb$_{1-x}$Sn$_x$Se at $x=$ 0.2?

**Lecturer.** As a model system, with the alloy replaced by an average crystal. All parameters in this table are assumed, so the results belong to the model.

| Parameter | Assumed value |
|---|---|
| $M$ | −20 meV |
| $\hbar v$ | 0.3 eV nm |
| $B$ | 0.1 eV nm² |
| $Q$ | 3 nm⁻¹ |
| $G$, summed over the three $\sigma_i\tau_y$ | 0.01 eV² nm³ |
| $\hbar\Omega$ | 10 meV |
| $\Lambda$ | 1 eV |
| $\gamma$ | 2 |
| $\nu$ | 100 nm⁻³ |
| $K$ | 300 eV nm⁻³ |

With $\eta=-1$ and the bare mass in the propagator,

$$C_F=\frac{G}{2\pi^2}\int_0^Q\frac{q^2M_q}{E_q^2}\,dq .$$

This gives $C_F=$ 3.09 meV, while expansion gives $C_V=$ 3.33 meV. Both are positive and oppose $M$. The crossing needs $2n+1=-M/(C_F+C_V)=$ 3.11, so

$T^*=$ **174 K**.

With the corrected mass fed back, $C_F^{\,sc}=$ 3.26 meV and $T^*=$ 169 K.

**Student.** And the phonon energy you dropped? At $q=0$ the gap is small.

**Lecturer.** Here $\hbar^2v^2+2BM>0$, so $E_q$ grows with $q$ from its minimum $|M|$, which exceeds $\hbar\Omega$. The denominators in $D_q$ therefore never vanish. Using the full $D_q$ at the first $T^*$, with Fermi occupations, multiplies $\delta M$ by 0.996.

**Student.** Which side is inverted?

**Lecturer.** The upper band has $\langle\tau_z\rangle=M_k/E_k$, which is positive at large $k$ because $B>0$. From the first-order formula, $m=$ −7.71 meV at 100 K: the order at $k=0$ is opposite to that at large $k$, so the bands are inverted. At 300 K, $m=$ 13.6 meV, and the order is the same throughout. Heating this model through $T^*$ removes the inversion.